**Local Chern marker in clean and disordered Haldane flakes**

The program tests that the marker \(c_s=-(2\pi i/A_c)\langle s|[PxP,PyP]|s\rangle\) sums to the Chern number \(C\) over a bulk cell and to zero over an open sample. Here \(P\) projects on the states below the Fermi level, \(x\) and \(y\) are the site positions, and \(A_c\) is the cell area. The reference values come from momentum space: \(C\) from link overlaps, and the site shares from an integral of the Berry curvature. The program asserts that the central cell of the largest clean flake agrees with these values to within \(10^{-3}\), that every flake total vanishes to within \(10^{-7}\), and that the nested-commutator identity holds as a matrix equation. It also asserts that filling further edge states leaves the central cell within 0.02 of \(C\), and that a trivial insulator gives zero. In the output, the central deviation falls from about \(10^{-3}\) at 10 cells per side to \(2\times10^{-7}\) at 22, and sites A and B each carry one half. For a repeated disordered block, single cells range from 0.947 to 1.029, while the block mean equals the Chern number 1 to the printed digits.

## Program and output

```python
# Result under test: the local Chern marker of site s,
#   c_s = -(2 pi i / A_c) <s| [P x P, P y P] |s>,
# sums to the Chern number C over a bulk cell and to zero over an open sample.
# P: projector on states below mu; x, y: site positions; A_c: cell area.
# C = (1/2pi) * integral of Omega, Omega = dx A_y - dy A_x, A_j = i<u|d_j u>.
# Model: Haldane honeycomb lattice; lattice constant = 1, energy unit = t1.
import numpy as np

T1, T2, MASS, MU = 1.0, 0.2, 0.3, 0.0
A1 = np.array([1.0, 0.0])
A2 = np.array([0.5, np.sqrt(3.0) / 2.0])
AREA = A1[0] * A2[1] - A1[1] * A2[0]
TAU = np.array([[0.0, 0.0], (A1 + A2) / 3.0])

# Each hop: cell shift along A1 and A2, final sublattice, initial sublattice,
# amplitude <final|H|initial>. The reverse hops are added as conjugates.
HOPS = [(d1, d2, 1, 0, T1) for d1, d2 in ((0, 0), (-1, 0), (0, -1))]
for d1, d2 in ((1, 0), (-1, 1), (0, -1)):
    HOPS.append((d1, d2, 0, 0, 1j * T2))
    HOPS.append((d1, d2, 1, 1, -1j * T2))


def clean_onsite(n, mass):
    """Site energies +mass on A and -mass on B for n x n cells."""
    return np.tile(np.array([mass, -mass]), (n, n, 1))


def hamiltonian(onsite, twist=None):
    """Open flake if twist is None, otherwise a torus with twist angles."""
    n = onsite.shape[0]
    h = np.zeros((2 * n * n, 2 * n * n), dtype=complex)
    for i in range(n):
        for j in range(n):
            for d1, d2, final, initial, amplitude in HOPS:
                w1, p = divmod(i + d1, n)
                w2, q = divmod(j + d2, n)
                phase = 1.0
                if twist is None:
                    if w1 != 0 or w2 != 0:
                        continue
                else:
                    phase = np.exp(-1j * (twist[0] * w1 + twist[1] * w2))
                row = 2 * (p * n + q) + final
                col = 2 * (i * n + j) + initial
                h[row, col] += amplitude * phase
    return h + h.conj().T + np.diag(onsite.ravel())


def link_chern(onsite, grid):
    """Chern number from link overlaps on the torus of twist angles.
    Also returns the smallest distance of a level from MU on the grid."""
    n = onsite.shape[0]
    angles = 2 * np.pi * np.arange(grid) / grid
    states, distance = {}, np.inf
    for a in range(grid):
        for b in range(grid):
            e, v = np.linalg.eigh(hamiltonian(onsite, (angles[a], angles[b])))
            assert np.count_nonzero(e < MU) == n * n
            distance = min(distance, np.min(np.abs(e - MU)))
            states[a, b] = v[:, :n * n]

    def link(k, l):
        overlap = states[k].conj().T @ states[l]
        return np.linalg.det(overlap)

    flux = 0.0
    for a in range(grid):
        for b in range(grid):
            a_next, b_next = (a + 1) % grid, (b + 1) % grid
            loop = (link((a, b), (a_next, b))
                    * link((a_next, b), (a_next, b_next))
                    * link((a_next, b_next), (a, b_next))
                    * link((a, b_next), (a, b)))
            flux -= np.angle(loop)
    return flux / (2 * np.pi), distance


def curvature_site_values(mass, grid):
    """(1/2pi) * integral of Omega(k) |u_s(k)|^2 for s = A, B, and the gap."""
    b = 2 * np.pi * np.linalg.inv(np.array([A1, A2])).T
    m1, m2 = np.meshgrid(np.arange(grid), np.arange(grid), indexing="ij")
    k = np.stack([m1.ravel(), m2.ravel()], axis=1) / grid @ b
    h = np.zeros((len(k), 2, 2), dtype=complex)
    dh = np.zeros((2, len(k), 2, 2), dtype=complex)
    for d1, d2, final, initial, amplitude in HOPS:
        shift = d1 * A1 + d2 * A2 + TAU[final] - TAU[initial]
        term = amplitude * np.exp(-1j * (k @ shift))
        h[:, final, initial] += term
        for axis in range(2):
            dh[axis, :, final, initial] += -1j * shift[axis] * term
    h = h + np.conj(np.swapaxes(h, -1, -2)) + np.diag([mass, -mass])
    dh = dh + np.conj(np.swapaxes(dh, -1, -2))
    e, v = np.linalg.eigh(h)
    low, high = v[:, :, 0], v[:, :, 1]
    vx = np.einsum("ki,kij,kj->k", low.conj(), dh[0], high)
    vy = np.einsum("ki,kij,kj->k", high.conj(), dh[1], low)
    gap = e[:, 1] - e[:, 0]
    omega = -2 * np.imag(vx * vy) / gap**2
    weighted = omega[:, None] * np.abs(low)**2
    return 2 * np.pi / AREA * weighted.mean(axis=0), gap.min()


def site_positions(n):
    i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    cells = i[..., None] * A1 + j[..., None] * A2
    return (cells[:, :, None, :] + TAU).reshape(-1, 2)


def projector(energies, vectors, mu):
    occupied = vectors[:, energies < mu]
    return occupied @ occupied.conj().T


def marker(p, n):
    """Site markers from the diagonal of the commutator, shape (n, n, 2)."""
    x, y = site_positions(n).T
    pxp = p @ (x[:, None] * p)
    pyp = p @ (y[:, None] * p)
    diagonal = (pxp * pyp.T).sum(axis=1) - (pyp * pxp.T).sum(axis=1)
    values = -2j * np.pi / AREA * diagonal
    assert np.max(np.abs(values.imag)) < 1e-8
    return values.real.reshape(n, n, 2)


print(f"t1 = {T1:.1f}, t2 = {T2:.1f} t1, sublattice energy = {MASS:.1f} t1")
print(f"Fermi level mu = {MU:.1f} t1, cell area = {AREA:.6f} a^2")

# Momentum-space references
chern, _ = link_chern(clean_onsite(1, MASS), 24)
reference, gap = curvature_site_values(MASS, 60)
assert abs(chern - 1.0) < 1e-8
assert abs(reference.sum() - chern) < 1e-6
print(f"bulk gap = {gap:.4f} t1")
print(f"Chern number from link overlaps = {chern:.6f}")
print(f"curvature integral, site A = {reference[0]:.6f}")
print(f"curvature integral, site B = {reference[1]:.6f}")
print(f"curvature integral, cell sum = {reference.sum():.6f}")

# Open flakes of increasing size
STRIP = 4
sizes = (10, 16, 22)
center_errors, strip_means = [], []
print(f"edge strip width = {STRIP} cells")
for n in sizes:
    energies, vectors = np.linalg.eigh(hamiltonian(clean_onsite(n, MASS)))
    p = projector(energies, vectors, MU)
    c = marker(p, n)
    cell = c.sum(axis=2)
    center = c[n // 2, n // 2]
    interior = np.zeros((n, n), dtype=bool)
    interior[STRIP:n - STRIP, STRIP:n - STRIP] = True
    inner_mean, strip_mean = cell[interior].mean(), cell[~interior].mean()
    center_errors.append(abs(center.sum() - chern))
    strip_means.append(strip_mean)
    assert abs(cell.sum()) < 1e-7
    print(f"L = {n} cells: central A = {center[0]:.6f}, B = {center[1]:.6f}")
    print(f"  central cell = {center.sum():.6f}, "
          f"deviation from C = {center.sum() - chern:.1e}")
    print(f"  interior: {interior.sum()} cells, mean = {inner_mean:.4f}")
    print(f"  edge strip: {(~interior).sum()} cells, mean = {strip_mean:.4f}")
    print(f"  most negative cell value = {cell.min():.3f}")
    print(f"  sum over whole flake = {cell.sum():.1e}")
    if n == sizes[0]:
        # Commutator identity, as full matrices
        x, y = site_positions(n).T
        pxp, pyp = p @ (x[:, None] * p), p @ (y[:, None] * p)
        comm_x = (x[:, None] - x[None, :]) * p
        comm_y = (y[:, None] - y[None, :]) * p
        nested = p @ (comm_x @ comm_y - comm_y @ comm_x) @ p
        identity_error = np.max(np.abs(pxp @ pyp - pyp @ pxp - nested))
        assert identity_error < 1e-9
    if n == sizes[1]:
        # Filling more edge states must keep the central cell close to C
        mu_shifted = 0.3
        extra = np.count_nonzero((energies >= MU) & (energies < mu_shifted))
        c_shifted = marker(projector(energies, vectors, mu_shifted), n)
        shifted_center = c_shifted[n // 2, n // 2].sum()
        edge_change = np.max(np.abs(c_shifted.sum(axis=2) - cell))
        assert extra > 0
        assert abs(shifted_center - chern) < 0.02
        assert edge_change > 0.05
        assert abs(c_shifted.sum()) < 1e-7
assert center_errors[-1] < 1e-3 and center_errors[-1] < center_errors[0]
assert np.max(np.abs(center - reference)) < 1e-3
assert abs(inner_mean - chern) < 0.1
assert strip_means[2] < strip_means[1] < strip_means[0]
print(f"nested-commutator identity, largest error = {identity_error:.1e}")
print(f"L = {sizes[1]}, mu = {mu_shifted:.1f} t1: {extra} more states filled")
print(f"  central cell = {shifted_center:.6f}")
print(f"  largest change of a cell value = {edge_change:.3f}")

# Trivial insulator
mass_trivial, n = 2.0, 16
chern_trivial, _ = link_chern(clean_onsite(1, mass_trivial), 24)
energies, vectors = np.linalg.eigh(hamiltonian(clean_onsite(n, mass_trivial)))
c = marker(projector(energies, vectors, MU), n)
trivial_center = c[n // 2, n // 2]
assert abs(chern_trivial) < 1e-8
assert abs(trivial_center.sum()) < 0.02 and abs(c.sum()) < 1e-7
print(f"trivial case, sublattice energy = {mass_trivial:.1f} t1, L = {n}")
print(f"  Chern number from link overlaps = {abs(chern_trivial):.6f}")
print(f"  central A = {trivial_center[0]:.6f}, B = {trivial_center[1]:.6f}")
print(f"  central cell = {trivial_center.sum():.1e}")

# Disordered block, repeated periodically inside an open flake
block, repeats, bound = 5, 5, 0.4
rng = np.random.default_rng(7)
noise = rng.uniform(-bound, bound, size=(block, block, 2))
onsite_block = clean_onsite(block, MASS) + noise
assert np.max(np.abs(noise)) < gap / 2
chern_block, distance = link_chern(onsite_block, 8)
assert abs(chern_block - chern) < 1e-8
assert distance >= gap / 2 - np.max(np.abs(noise)) - 1e-9
n = block * repeats
onsite = np.tile(onsite_block, (repeats, repeats, 1))
energies, vectors = np.linalg.eigh(hamiltonian(onsite))
cell = marker(projector(energies, vectors, MU), n).sum(axis=2)
start = block * (repeats // 2)
middle = cell[start:start + block, start:start + block]
assert abs(middle.mean() - chern_block) < 0.02
assert middle.max() - middle.min() > 5 * abs(middle.mean() - chern_block)
assert abs(cell.sum()) < 1e-7
print(f"disorder: site energy shifts within +-{bound:.1f} t1, block {block} x {block}")
print(f"  largest site energy shift = {np.max(np.abs(noise)):.4f} t1")
print(f"  closest level to mu on twist grid = {distance:.4f} t1")
print(f"  Chern number of block from twists = {chern_block:.6f}")
print(f"  open flake L = {n}: central block mean = {middle.mean():.6f}")
print(f"  cell values in block: {middle.min():.4f} to {middle.max():.4f}")
print(f"  sum over whole flake = {cell.sum():.1e}")
print("tests ok")
```

It prints:

```
t1 = 1.0, t2 = 0.2 t1, sublattice energy = 0.3 t1
Fermi level mu = 0.0 t1, cell area = 0.866025 a^2
bulk gap = 1.4785 t1
Chern number from link overlaps = 1.000000
curvature integral, site A = 0.500000
curvature integral, site B = 0.500000
curvature integral, cell sum = 1.000000
edge strip width = 4 cells
L = 10 cells: central A = 0.499350, B = 0.499683
  central cell = 0.999033, deviation from C = -9.7e-04
  interior: 4 cells, mean = 0.9990
  edge strip: 96 cells, mean = -0.0416
  most negative cell value = -3.819
  sum over whole flake = 4.4e-16
L = 16 cells: central A = 0.499991, B = 0.499998
  central cell = 0.999989, deviation from C = -1.1e-05
  interior: 64 cells, mean = 0.9997
  edge strip: 192 cells, mean = -0.3332
  most negative cell value = -7.112
  sum over whole flake = -1.2e-14
L = 22 cells: central A = 0.500000, B = 0.500000
  central cell = 1.000000, deviation from C = -2.0e-07
  interior: 196 cells, mean = 0.9998
  edge strip: 288 cells, mean = -0.6804
  most negative cell value = -10.518
  sum over whole flake = -2.1e-14
nested-commutator identity, largest error = 3.6e-14
L = 16, mu = 0.3 t1: 3 more states filled
  central cell = 0.999989
  largest change of a cell value = 2.408
trivial case, sublattice energy = 2.0 t1, L = 16
  Chern number from link overlaps = 0.000000
  central A = 0.000001, B = 0.000001
  central cell = 1.8e-06
disorder: site energy shifts within +-0.4 t1, block 5 x 5
  largest site energy shift = 0.3970 t1
  closest level to mu on twist grid = 0.7150 t1
  Chern number of block from twists = 1.000000
  open flake L = 25: central block mean = 1.000000
  cell values in block: 0.9466 to 1.0288
  sum over whole flake = -2.8e-14
tests ok
```
